# Comparing tight-binding structure energies at equal repulsion or equal second moment: a numerical check

```python
"""Structural energy difference theorem and second-moment scaling.
Tests: (1) bounds, second-order term and error orders on an s-orbital rhombus;
(2) overlap shift on a six-ring; (3) Slater-Koster d blocks and mu2;
(4) canonical d band fcc/bcc/sc: direct minimization against closed forms,
equal repulsion against equal second moment for p = 10 and p = 15."""
import itertools
import numpy as np
import mpmath as mp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants as pc

EV = pc["Hartree energy in eV"][0]
ANG = pc["Bohr radius"][0] * 1e10
print(f"1 Ha = {EV:.6f} eV, 1 bohr = {ANG:.6f} A")

# ---- (1) rhombus, all pairs, two electrons, exponential h and phi ----
mp.mp.dps = 40
rh0, rphi0, rq, rp, rR0 = map(mp.mpf, ("0.05", "0.02", "3", "9", "5"))
th1 = 70 * mp.pi / 180

def pairs(th):
    pos = [(0, 0), (1, 0), (mp.cos(th), mp.sin(th)), (1 + mp.cos(th), mp.sin(th))]
    return [(i, j, mp.hypot(pos[i][0] - pos[j][0], pos[i][1] - pos[j][1]))
            for i in range(4) for j in range(i + 1, 4)]

def rrep(R, th):
    t = [(rphi0 * mp.exp(-rp * (R * d / rR0 - 1)), d) for _, _, d in pairs(th)]
    return sum(a for a, _ in t), sum(-rp * d / rR0 * a for a, d in t)

def rbond(R, th):
    H, dH = mp.zeros(4), mp.zeros(4)
    for i, j, d in pairs(th):
        h = -rh0 * mp.exp(-rq * (R * d / rR0 - 1))
        H[i, j] = H[j, i] = h
        dH[i, j] = dH[j, i] = -rq * d / rR0 * h
    E, Q = mp.eigsy(H)
    k = min(range(4), key=lambda i: E[i])
    slope = sum(Q[i, k] * dH[i, j] * Q[j, k] for i in range(4) for j in range(4))
    return 2 * E[k], 2 * slope

start = (rR0, rR0 * mp.mpf("1.02"))
r_eq = lambda th: mp.findroot(
    lambda R: mp.log(-rrep(R, th)[1]) - mp.log(rbond(R, th)[1]), start)
r_at = lambda x, th: mp.findroot(lambda R: mp.log(rrep(R, th)[0] / x), start)
dBdx = lambda R, th: rbond(R, th)[1] / rrep(R, th)[1]
Ra = r_eq(th1)
xa, Ba = rrep(Ra, th1)[0], rbond(Ra, th1)[0]
st = mp.mpf("1e-12")
curv = (dBdx(Ra + st, th1) - dBdx(Ra - st, th1)) / (2 * st) / rrep(Ra, th1)[1]
print("rhombus inputs: h0=0.05 Ha, phi0=0.02 Ha, q=3, p=9, R0=5 bohr, 70 deg")
print(f"rhombus ref: R={float(Ra):.5f} bohr x1={float(xa):.6f} Ha "
      f"B1={float(Ba):.6f} Ha U''={float(curv):.5f} 1/Ha")
err2, err3 = [], []
for dl in map(mp.mpf, ("0.1", "1e-4", "5e-5")):
    th = th1 + dl
    Rb = r_eq(th)
    xb, Bb = rrep(Rb, th)[0], rbond(Rb, th)[0]
    dU = xb + Bb - xa - Ba
    Rx = r_at(xa, th)
    D1 = rbond(Rx, th)[0] - Ba
    D2 = Bb - rbond(r_at(xb, th1), th1)[0]
    pred = -(dBdx(Rx, th) + 1) ** 2 / (2 * curv)
    assert D2 < dU < D1
    err2.append(dU - D1)
    err3.append(dU - (D1 + D2) / 2)
    if dl < 0.01:
        assert abs((dU - D1) / pred - 1) < 1e-3
    print(f" delta={float(dl):.0e} rad: dU={float(dU):.6e} D1={float(D1):.6e} "
          f"D2={float(D2):.6e} Ha")
    print(f"   dU-D1={float(dU-D1):.4e} predicted={float(pred):.4e} "
          f"dU-mean={float(err3[-1]):.3e} Ha")
q2, q3 = err2[1] / err2[2], err3[1] / err3[2]
assert abs(q2 - 4) < 0.05 and abs(q3 - 8) < 0.2
print(f" error ratios on halving delta: {float(q2):.4f}, {float(q3):.4f}")

# ---- (2) six-ring with overlap O = -kappa H, h = -1 ----
H6 = -(np.roll(np.eye(6), 1, 0) + np.roll(np.eye(6), -1, 0))
e6 = np.linalg.eigvalsh(H6)
gen = lambda k: eigh(H6, np.eye(6) - k * H6, eigvals_only=True)
assert np.allclose(gen(0.1), e6 / (1 - 0.1 * e6), atol=1e-12)
kap = 1e-4
w, V = np.linalg.eigh(np.eye(6) - kap * H6)
Sm = V @ np.diag(w ** -0.5) @ V.T
site = np.diag(Sm @ H6 @ Sm) / kap
assert np.allclose(site, 2.0, atol=1e-6)
for ne, full in ((6, 12.0), (2, 8.0)):
    shift = 2 * (gen(kap) - gen(-kap))[:ne // 2].sum() / (2 * kap)
    assert abs(shift - full) < 1e-5
    print(f"ring {ne} electrons: shift={shift:.4f}, diagonal part="
          f"{ne*site[0]:.4f} (kappa h^2)")

# ---- (3) canonical d band ----
sym = lambda a, b: (np.outer(a, b) + np.outer(b, a)) / np.sqrt(2)
def tensors(u, v, w):
    return [(3 * np.outer(u, u) - np.eye(3)) / np.sqrt(6), sym(u, v), sym(u, w),
            (np.outer(v, v) - np.outer(w, w)) / np.sqrt(2), sym(v, w)]
ex, ey, ez = np.eye(3)
BASIS = tensors(ez, ex, ey)          # z2, zx, zy, x2-y2, xy
DD = np.array([-6.0, 4, 4, -1, -1])

def block(u):
    v = np.cross(u, [0.3, 0.5, 0.81])
    v /= np.linalg.norm(v)
    C = np.array([[np.sum(a * t) for t in tensors(u, v, np.cross(u, v))]
                  for a in BASIS])
    return C @ np.diag(DD) @ C.T

u = np.array([0.2, -0.7, 0.4]); u /= np.linalg.norm(u)
l, m, n_ = u
sk = -6*3*l*l*m*m + 4*(l*l + m*m - 4*l*l*m*m) - (n_*n_ + l*l*m*m)
assert abs(block(u)[4, 4] - sk) < 1e-12
assert abs(np.trace(block(u) @ block(u)) - 70) < 1e-11

LAT = {"fcc": ((1 - np.eye(3)) / np.sqrt(2), 1.01),
       "bcc": ((1 - 2 * np.eye(3)) / np.sqrt(3), 1.2), "sc": (np.eye(3), 1.01)}

def build(name, nk):
    """Shell distances, counts and k-space structure matrices (half mesh)."""
    A, cut = LAT[name]
    f = (np.arange(nk) + 0.5) / nk - 0.5
    K = np.array(np.meshgrid(f[:nk // 2], f, f, indexing="ij")).reshape(3, -1).T
    sh = {}
    for n in itertools.product(range(-2, 3), repeat=3):
        r = np.array(n) @ A
        d = np.linalg.norm(r)
        if 0.1 < d < cut:
            s = sh.setdefault(round(d, 6), [d, 0, 0.0])
            s[1] += 1
            s[2] = s[2] + np.cos(2*np.pi*K @ np.array(n))[:, None, None] * block(r/d)
    return list(sh.values())

h0, R0, ND = 0.005, 4.8, 7.0
hop = lambda R: h0 * (R0 / R) ** 5
levels = lambda sh, R: np.sort(np.linalg.eigvalsh(
    sum(hop(R * d) * G for d, _, G in sh)).ravel())
def fill(e, nd):
    nk = e.size // 5
    occ = np.clip(nd * nk / 2 - np.arange(e.size), 0, 1)
    return 2 * occ @ e / nk
bond = lambda sh, R: fill(levels(sh, R), ND)
mu2 = lambda sh, R: 14 * sum(z * hop(R * d) ** 2 for d, z, _ in sh)
S = lambda sh, k: sum(z * d ** -k for d, z, _ in sh)
print(f"d inputs: N_d={ND}, h0={h0} Ha={h0*EV:.4f} eV, R0={R0} bohr="
      f"{R0*ANG:.4f} A, n=5, mesh 20^3")
sh, b, vol = {}, {}, {}
for s in LAT:
    sh[s] = build(s, 20)
    vol[s] = abs(np.linalg.det(LAT[s][0]))
    e = levels(sh[s], R0)
    assert abs(e.mean()) < 1e-12 and abs((e**2).mean()/mu2(sh[s], R0) - 1) < 1e-10
    b[s] = -fill(e, ND) / np.sqrt(mu2(sh[s], R0))
    assert abs(-bond(sh[s], 4.3) / np.sqrt(mu2(sh[s], 4.3)) - b[s]) < 1e-10
    b32 = -bond(build(s, 32), R0) / np.sqrt(mu2(sh[s], R0))
    assert abs(b32 / b[s] - 1) < 3e-3   # k-mesh convergence
    print(f"{s}: S10={S(sh[s],10):.4f} S15={S(sh[s],15):.4f} b={b[s]:.5f} "
          f"b(32^3)={b32:.5f} b(N=5)={-fill(e,5.0)/np.sqrt(mu2(sh[s],R0)):.5f}")
B1, m1 = bond(sh["fcc"], R0), mu2(sh["fcc"], R0)
print(f"fcc: mu2={m1:.6f} Ha^2={m1*EV**2:.4f} eV^2, B1={B1:.6f} Ha={B1*EV:.4f} eV")
print(f"fcc: volume={vol['fcc']*R0**3:.3f} bohr^3={vol['fcc']*(R0*ANG)**3:.3f} A^3")
both = lambda v: f"{v:+.6f} Ha ({v*EV:+.4f} eV)"

# ---- (4) comparison of structures ----
for p in (10, 15):
    lam = p / 5
    x1 = -B1 / lam
    phi0 = x1 / 6
    rep = lambda s, R: 0.5 * sum(z * phi0 * (R0/(R*d)) ** p for d, z, _ in sh[s])
    relax = lambda s: minimize_scalar(lambda R: rep(s, R) + bond(sh[s], R),
        bounds=(4.0, 5.3), method="bounded", options={"xatol": 1e-6})
    ref = relax("fcc")
    U1 = ref.fun
    assert abs(ref.x - R0) < 1e-4 and abs(U1 + (lam - 1) * x1) < 1e-9
    print(f"p={p} lambda={lam}: phi0={both(phi0)}, x1={both(x1)}")
    print(f" U1={both(U1)}")
    beta = lambda s: b[s] * S(sh[s], 10) ** 0.5 * S(sh[s], p) ** (-1 / lam)
    for s in ("bcc", "sc"):
        o = relax(s)
        dU, x2 = o.fun - U1, rep(s, o.x)
        Rx = brentq(lambda R: rep(s, R) - x1, 3, 7, xtol=1e-13)
        Rm = brentq(lambda R: mu2(sh[s], R) - m1, 3, 7, xtol=1e-13)
        Rf = brentq(lambda R: rep("fcc", R) - x2, 3, 7, xtol=1e-13)
        D1 = bond(sh[s], Rx) - B1
        D2 = o.fun - x2 - bond(sh["fcc"], Rf)
        L = bond(sh[s], Rm) - B1
        ratio = (levels(sh[s], Rx) ** 2).mean() / m1
        eps = beta(s) / beta("fcc") - 1
        corr = -lam * x1 * eps ** 2 / (2 * (lam - 1))
        rform = S(sh[s], 10) / 12 * (12 / S(sh[s], p)) ** (2 / lam)
        assert D2 < dU < D1
        assert abs(dU - U1 * ((1 + eps) ** (lam / (lam - 1)) - 1)) < 1e-9
        assert abs(D1 + lam * x1 * eps) < 1e-10
        assert abs(ratio - rform) < 1e-9
        assert abs(D1 - L - B1 * b[s] / b["fcc"] * (rform ** 0.5 - 1)) < 1e-10
        assert abs(dU - D1 - corr) < x1 * abs(eps) ** 3 + 1e-9
        if p == 10:
            assert abs(Rx - Rm) < 1e-10 and abs(D1 - L) < 1e-10
            assert abs(dU - (D1 + D2) / 2) < 1e-6   # limited by xatol
        else:
            assert abs(Rx - Rm) > 1e-3
        print(f" {s}: R_eq={o.x:.4f} R_rep={Rx:.4f} R_mu2={Rm:.4f} bohr; "
              f"{o.x*ANG:.4f} {Rx*ANG:.4f} {Rm*ANG:.4f} A")
        print(f"   V_rep={vol[s]*Rx**3:.3f} bohr^3={vol[s]*(Rx*ANG)**3:.3f} A^3, "
              f"eps={eps:+.5f}, mu2 ratio r={ratio:.5f}")
        print(f"   dU={both(dU)}, D1={both(D1)}")
        print(f"   D2={both(D2)}, corr={both(corr)}")
        print(f"   L={both(L)}, D1-L={both(D1-L)}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
1 Ha = 27.211386 eV, 1 bohr = 0.529177 A
rhombus inputs: h0=0.05 Ha, phi0=0.02 Ha, q=3, p=9, R0=5 bohr, 70 deg
rhombus ref: R=5.02686 bohr x1=0.081316 Ha B1=-0.237051 Ha U''=8.04878 1/Ha
 delta=1e-01 rad: dU=3.662466e-03 D1=3.665305e-03 D2=3.659608e-03 Ha
   dU-D1=-2.8395e-06 predicted=-2.8215e-06 dU-mean=9.092e-09 Ha
 delta=1e-04 rad: dU=3.969859e-06 D1=3.969861e-06 D2=3.969856e-06 Ha
   dU-D1=-2.6128e-12 predicted=-2.6128e-12 dU-mean=8.773e-18 Ha
 delta=5e-05 rad: dU=1.984966e-06 D1=1.984967e-06 D2=1.984966e-06 Ha
   dU-D1=-6.5313e-13 predicted=-6.5312e-13 dU-mean=1.096e-18 Ha
 error ratios on halving delta: 4.0004, 8.0009
ring 6 electrons: shift=12.0000, diagonal part=12.0000 (kappa h^2)
ring 2 electrons: shift=8.0000, diagonal part=4.0000 (kappa h^2)
d inputs: N_d=7.0, h0=0.005 Ha=0.1361 eV, R0=4.8 bohr=2.5401 A, n=5, mesh 20^3
fcc: S10=12.0000 S15=12.0000 b=3.43832 b(32^3)=3.43829 b(N=5)=4.35831
bcc: S10=9.4238 S15=8.6936 b=3.24434 b(32^3)=3.24396 b(N=5)=4.42148
sc: S10=6.0000 S15=6.0000 b=3.59334 b(32^3)=3.59288 b(N=5)=4.13438
fcc: mu2=0.004200 Ha^2=3.1099 eV^2, B1=-0.222829 Ha=-6.0635 eV
fcc: volume=78.200 bohr^3=11.588 A^3
p=10 lambda=2.0: phi0=+0.018569 Ha (+0.5053 eV), x1=+0.111414 Ha (+3.0317 eV)
 U1=-0.111414 Ha (-3.0317 eV)
 bcc: R_eq=4.7401 R_rep=4.6854 R_mu2=4.6854 bohr; 2.5084 2.4794 2.4794 A
   V_rep=79.180 bohr^3=11.733 A^3, eps=-0.05642, mu2 ratio r=1.00000
   dU=+0.012217 Ha (+0.3324 eV), D1=+0.012572 Ha (+0.3421 eV)
   D2=+0.011862 Ha (+0.3228 eV), corr=-0.000355 Ha (-0.0096 eV)
   L=+0.012572 Ha (+0.3421 eV), D1-L=+0.000000 Ha (+0.0000 eV)
 sc: R_eq=4.4392 R_rep=4.4786 R_mu2=4.4786 bohr; 2.3491 2.3700 2.3700 A
   V_rep=89.829 bohr^3=13.311 A^3, eps=+0.04508, mu2 ratio r=1.00000
   dU=-0.010273 Ha (-0.2795 eV), D1=-0.010046 Ha (-0.2734 eV)
   D2=-0.010499 Ha (-0.2857 eV), corr=-0.000226 Ha (-0.0062 eV)
   L=-0.010046 Ha (-0.2734 eV), D1-L=+0.000000 Ha (+0.0000 eV)
p=15 lambda=3.0: phi0=+0.012379 Ha (+0.3369 eV), x1=+0.074276 Ha (+2.0212 eV)
 U1=-0.148553 Ha (-4.0423 eV)
 bcc: R_eq=4.7317 R_rep=4.6980 R_mu2=4.6854 bohr; 2.5039 2.4861 2.4794 A
   V_rep=79.819 bohr^3=11.828 A^3, eps=-0.06897, mu2 ratio r=0.97357
   dU=+0.015101 Ha (+0.4109 eV), D1=+0.015369 Ha (+0.4182 eV)
   D2=+0.014829 Ha (+0.4035 eV), corr=-0.000265 Ha (-0.0072 eV)
   L=+0.012572 Ha (+0.3421 eV), D1-L=+0.002797 Ha (+0.0761 eV)
 sc: R_eq=4.6161 R_rep=4.5832 R_mu2=4.4786 bohr; 2.4427 2.4253 2.3700 A
   V_rep=96.276 bohr^3=14.267 A^3, eps=-0.06894, mu2 ratio r=0.79370
   dU=+0.015093 Ha (+0.4107 eV), D1=+0.015361 Ha (+0.4180 eV)
   D2=+0.014822 Ha (+0.4033 eV), corr=-0.000265 Ha (-0.0072 eV)
   L=-0.010046 Ha (-0.2734 eV), D1-L=+0.025407 Ha (+0.6914 eV)
ALL CHECKS PASSED
```
